# Linear-in-k splitting of the GaAs valence edge along [001]: a numerical check

```python
# Result under test: in a zinc-blende crystal the term linear in k splits the
# fourfold (J = 3/2) valence edge along [001] into two doublets, E = +C k, -C k.
# Linear term: H1 = C * sum_i k_i V_i, V_x = (2/sqrt3){J_x, J_y^2 - J_z^2}, cyclic,
# with {A,B} = (AB + BA)/2. Quadratic term on [001]: -A k^2 + B k^2 (J_z^2 - 5/4),
# A = gamma1 hbar^2/2m0, B = 2 gamma2 hbar^2/2m0. Electron energies, edge at zero.
# Energies are in meV and lengths in nm unless a name or label says otherwise.
import numpy as np
from scipy import constants as sc
from scipy.linalg import expm, null_space
from scipy.optimize import minimize_scalar
from scipy.spatial.transform import Rotation


def spin_matrices(j):
    m = np.arange(j, -j - 1, -1)
    raising = np.diag(np.sqrt(j * (j + 1) - m[1:] * (m[1:] + 1)), 1)
    return np.array([(raising + raising.T) / 2,
                     (raising - raising.T) / 2j,
                     np.diag(m)], dtype=complex)


def allowed_linear_terms(spin, with_inversion=False):
    """All Hermitian triples V_i for which sum k_i V_i obeys Td and time reversal."""
    n = spin.shape[1]
    hermitian = []
    for a in range(n):
        for b in range(a, n):
            mat = np.zeros((n, n), complex)
            mat[a, b] = mat[b, a] = 1
            hermitian.append(mat)
            if a != b:
                mat = np.zeros((n, n), complex)
                mat[a, b], mat[b, a] = 1j, -1j
                hermitian.append(mat)
    operations = []
    for axis, angle, parity in (([1, 1, 1], 2 * np.pi / 3, 1),
                                ([0, 0, 1], np.pi / 2, -1)):
        rotvec = angle * np.array(axis) / np.linalg.norm(axis)
        unitary = expm(-1j * np.einsum('i,iab->ab', rotvec, spin))
        operations.append((unitary,
                           parity * Rotation.from_rotvec(rotvec).as_matrix()))
    if with_inversion:
        operations.append((np.eye(n), -np.eye(3)))
    reversal = expm(-1j * np.pi * spin[1])
    triples, columns = [], []
    for i in range(3):
        for mat in hermitian:
            triple = np.zeros((3, n, n), complex)
            triple[i] = mat
            residuals = [u @ triple @ u.conj().T
                         - np.einsum('ji,jab->iab', g, triple)
                         for u, g in operations]
            residuals.append(reversal @ triple.conj() @ reversal.conj().T + triple)
            flat = np.array(residuals).ravel()
            triples.append(triple)
            columns.append(np.concatenate([flat.real, flat.imag]))
    kernel = null_space(np.array(columns).T, rcond=1e-9)
    return [np.einsum('c,ciab->iab', vec, np.array(triples)) for vec in kernel.T]


# ---- symmetry: number and form of the allowed terms
J = spin_matrices(1.5)
identity4 = np.eye(4)
V = []
for i in range(3):
    p, q = (i + 1) % 3, (i + 2) % 3
    difference = J[p] @ J[p] - J[q] @ J[q]
    V.append((J[i] @ difference + difference @ J[i]) / np.sqrt(3))
V = np.array(V)
terms_td = allowed_linear_terms(J)
terms_inversion = allowed_linear_terms(J, with_inversion=True)
terms_spinless = allowed_linear_terms(spin_matrices(1))
assert len(terms_td) == 1
assert len(terms_inversion) == 0
assert len(terms_spinless) == 0
found = terms_td[0]
overlap = abs(np.vdot(found, V)) / (np.linalg.norm(found) * np.linalg.norm(V))
assert abs(overlap - 1) < 1e-10

# ---- mirrors that contain [001], and the explicit matrix elements
mirror1 = expm(-1j * np.pi * (J[0] + J[1]) / np.sqrt(2))
mirror2 = expm(-1j * np.pi * (J[0] - J[1]) / np.sqrt(2))
assert np.allclose(mirror1 @ mirror2, -mirror2 @ mirror1, atol=1e-12)
for mirror in (mirror1, mirror2):
    for operator in (V[2], J[2] @ J[2]):
        assert np.allclose(mirror @ operator, operator @ mirror, atol=1e-12)
assert np.isclose(V[2][0, 2], 1) and np.isclose(V[2][1, 3], -1)
assert np.allclose(V[2] @ V[2], identity4)
assert np.allclose(np.linalg.eigvalsh(found[2])[:2],
                   -np.linalg.eigvalsh(found[2])[2:], atol=1e-12)

# ---- dependence on direction
W = [(V[a] @ V[b] + V[b] @ V[a]) / np.sqrt(3) for a, b in ((1, 2), (2, 0), (0, 1))]
for a in range(3):
    for b in range(3):
        assert np.allclose(W[a] @ W[b] + W[b] @ W[a], 2 * (a == b) * identity4)


def linear_levels(k):
    return np.linalg.eigvalsh(np.einsum('i,iab->ab', np.asarray(k, float), V))


rng = np.random.default_rng(4)
for k in rng.normal(size=(20, 3)):
    x, y, z = k**2
    cross = np.sqrt(3 * (x * y + y * z + z * x))
    outer = np.sqrt(k @ k + cross)
    inner = np.sqrt(max(k @ k - cross, 0))
    assert np.allclose(linear_levels(k), [-outer, -inner, inner, outer], atol=1e-7)

# ---- microscopic source: p-like triplet plus remote orbital doublet, with spin
pauli = 2 * spin_matrices(0.5)
orbital_L = np.zeros((3, 3, 3), complex)
for a, b, c in ((0, 1, 2), (1, 2, 0), (2, 0, 1)):
    orbital_L[a, b, c], orbital_L[a, c, b] = -1j, 1j
L_dot_sigma = sum(np.kron(orbital_L[i], pauli[i]) for i in range(3))
form_e = np.array([[-1, 1], [-1, -1], [2, 0]]) / np.sqrt([6, 2])
form_so = np.column_stack([form_e[:, 1], -form_e[:, 0]])


def ten_band_levels(k, R, D, remote, split_off):   # here in eV and nm
    H = np.zeros((10, 10), complex)
    H[:6, :6] = split_off / 3 * (L_dot_sigma - np.eye(6))
    H[6:, 6:] = remote * np.eye(4)
    for i in range(3):
        for e in range(2):
            block = 1j * (R * k[i] * form_e[i, e] * np.eye(2)
                          + D * form_so[i, e] * pauli[i])
            H[2*i:2*i+2, 6+2*e:8+2*e] = block
            H[6+2*e:8+2*e, 2*i:2*i+2] = block.conj().T
    return np.linalg.eigvalsh(H)


R_link, D_link, E_remote, so_eV = 0.5, 0.01, 3.0, 0.34
small_k = 1e-5


def micro_slopes(direction, R, D):
    k = small_k * np.array(direction) / np.linalg.norm(direction)
    edge = ten_band_levels(k, R, D, E_remote, so_eV)[2:6]
    return (edge - edge.mean()) / small_k


C_micro_formula = 2 * R_link * D_link / (3 * E_remote)
slopes_micro = micro_slopes([0, 0, 1], R_link, D_link)
C_micro = slopes_micro[2:].mean()
tol_micro = 3e-3 * C_micro_formula   # higher orders in D and in k
assert np.allclose(slopes_micro, C_micro_formula * np.array([-1, -1, 1, 1]),
                   rtol=0, atol=tol_micro)
assert np.allclose(micro_slopes([1, 1, 1], R_link, D_link),
                   C_micro_formula * np.sqrt(2) * np.array([-1, 0, 0, 1]),
                   rtol=0, atol=tol_micro)
assert np.max(abs(micro_slopes([0, 0, 1], R_link, 0))) < tol_micro
assert np.max(abs(micro_slopes([0, 0, 1], 0, D_link))) < tol_micro
far = ten_band_levels([0, 0, 1.0], R_link, 0.2, E_remote, so_eV)
assert np.allclose(far[::2], far[1::2], atol=1e-12)
far = ten_band_levels([0.7, 0.7, 0], R_link, 0.2, E_remote, so_eV)
assert np.max(abs(far[::2] - far[1::2])) > 1e-5

# ---- worked example: rough, round parameters in the regime of GaAs
C, gamma1, gamma2, gamma3 = 0.3, 7.0, 2.0, 2.9
split_off, shear_b, cubic = 340.0, 2000.0, 1.0
mobility_cm2, temperature, density_cm3 = 400.0, 300.0, 1e16
kinetic = sc.hbar**2 / (2 * sc.m_e) / sc.e * 1e3 * 1e18
A, B = gamma1 * kinetic, 2 * gamma2 * kinetic
k_star = C / B
E_star = C * k_star


def four_band(k, slope=C, delta=0.0):
    H = (-A * k**2 * identity4 + slope * k * V[2]
         + (B * k**2 + delta / 2) * (J[2] @ J[2] - 1.25 * identity4))
    return np.linalg.eigvalsh(H)


for k in k_star * np.array([0.01, 0.3, 1, 4, 50]):
    for delta in (0.0, 2 * E_star, 0.04):
        root = np.sqrt((B * k**2 + delta / 2)**2 + (C * k)**2)
        expected = -A * k**2 + root * np.array([-1, -1, 1, 1])
        assert np.allclose(four_band(k, delta=delta), expected, rtol=1e-9, atol=1e-13)
tiny = 1e-4 * k_star
slope_free = (four_band(tiny)[3] - four_band(0)[3]) / tiny
slope_strained = (four_band(tiny, delta=2*E_star)[3]
                  - four_band(0, delta=2*E_star)[3]) / tiny
assert abs(slope_free / C - 1) < 1e-3 and abs(slope_strained / C) < 1e-3

ratio = A / B
search = minimize_scalar(lambda u: -four_band(u * k_star)[3] / E_star,
                         bounds=(0, 1), method='bounded', options={'xatol': 1e-10})
k_top, E_top = search.x * k_star, -search.fun * E_star
assert abs(search.x**2 - (ratio / np.sqrt(ratio**2 - 1) - 1) / 2) < 1e-6
assert abs(-search.fun - (ratio - np.sqrt(ratio**2 - 1)) / 2) < 1e-9

# ---- size of what the linear law leaves out
kT = sc.k * temperature / sc.e * 1e3
mass_001 = 1 / (gamma1 - 2 * gamma2)
mass_111 = 1 / (gamma1 - 2 * gamma3)
k_thermal = np.sqrt(kT * mass_001 / kinetic)
shift_thermal = four_band(k_thermal)[3] - four_band(k_thermal, slope=0)[3]
assert abs(shift_thermal / (C**2 / (2 * B)) - 1) < 1e-3
tau = mobility_cm2 * 1e-4 * mass_001 * sc.m_e / sc.e
broadening = sc.hbar / tau / sc.e * 1e3


def split_off_shift(k):
    diagonal = -kinetic * k**2 * np.array([gamma1 - 2*gamma2, gamma1 - 2*gamma2,
                                           gamma1 + 4*gamma2])
    H = np.kron(np.diag(diagonal), np.eye(2)) + split_off/3*(L_dot_sigma - np.eye(6))
    return np.linalg.eigvalsh(H)[2:4].mean() + (A + B) * k**2


assert abs(split_off_shift(0.02) / (2 * (B * 0.02**2)**2 / split_off) - 1) < 2e-3
so_star = 2 * (B * k_star**2)**2 / split_off
so_thermal = split_off_shift(k_thermal)
k_fermi = (3 * np.pi**2 * density_cm3 * 1e-21)**(1 / 3)
E_fermi = kinetic * k_fermi**2 / mass_001
strain_equal = E_star / shear_b
field_mix = E_star * k_star * 1e4   # 1 meV/nm per charge is 1e4 V/cm

print(f"allowed linear terms, Td with spin: {len(terms_td)} (count)")
print(f"allowed linear terms, inversion added: {len(terms_inversion)} (count)")
print(f"allowed linear terms, Td without spin: {len(terms_spinless)} (count)")
print(f"microscopic model: R = {R_link} eV nm, D = {D_link} eV, E_e = {E_remote} eV")
print(f"  split-off energy in that model = {so_eV} eV")
print(f"  slope by diagonalization = {C_micro*1e3:.4f} meV nm")
print(f"  slope by leading-order formula = {C_micro_formula*1e3:.4f} meV nm")
print(f"input C = {C} meV nm")
print(f"input gamma1, gamma2, gamma3 = {gamma1}, {gamma2}, {gamma3} (no unit)")
print(f"input split-off energy = {split_off:.0f} meV")
print(f"input |b| = {shear_b/1e3:.1f} eV")
print(f"input cubic coefficient = {cubic:.1f} meV nm^3")
print(f"input mobility = {mobility_cm2:.0f} cm2/Vs")
print(f"input temperature = {temperature:.0f} K")
print(f"input hole density = {density_cm3:.0e} cm^-3")
for name, direction in (("001", [0, 0, 1]), ("110", [1, 1, 0]), ("111", [1, 1, 1])):
    levels = C * linear_levels(np.array(direction) / np.linalg.norm(direction))
    levels = np.where(abs(levels) < 1e-6, 0.0, levels)
    print(f"slopes along [{name}] = " + ", ".join(f"{s:.4f}" for s in levels) + " meV nm")
print(f"hbar^2/2m0 = {kinetic:.3f} meV nm^2")
print(f"A = {A:.2f} meV nm^2")
print(f"B = {B:.2f} meV nm^2")
print(f"A/B = {ratio:.3f} (no unit)")
print(f"crossover k* = {k_star:.4e} nm^-1")
print(f"length 1/k* = {1/k_star:.0f} nm")
print(f"energy C k* = {E_star*1e3:.4f} micro-eV")
for factor in (0.1, 1, 10):
    levels = four_band(factor * k_star) * 1e3
    print(f"k = {factor} k*: doublets at {levels[3]:.5f} and {levels[0]:.5f} micro-eV")
print(f"upper maximum on [001]: k = {k_top:.4e} nm^-1")
print(f"upper maximum on [001]: k/k* = {k_top/k_star:.4f} (no unit)")
print(f"upper maximum on [001]: height = {E_top*1e3:.4f} micro-eV")
print(f"thermal energy kT = {kT:.2f} meV")
print(f"temperature with kT = C k*: {E_star*1e-3*sc.e/sc.k*1e3:.2f} mK")
print(f"thermal heavy-hole k on a cubic axis = {k_thermal:.4f} nm^-1")
print(f"four-band shift by linear term alone at that k on the axis = {shift_thermal*1e3:.4f} micro-eV")
print(f"heavy mass [001] = {mass_001:.3f} m0")
print(f"heavy mass [111] = {mass_111:.3f} m0")
print(f"scattering time, cubic-axis mass = {tau*1e15:.1f} fs")
print(f"lifetime broadening hbar/tau, cubic-axis mass = {broadening:.2f} meV")
print(f"strain difference giving edge splitting 2 C k* = {strain_equal:.2e} (no unit)")
print(f"edge splitting at strain difference 1e-5 = {2*shear_b*1e-5*1e3:.1f} micro-eV")
print(f"split-off shift of light doublet at k*, without linear term = {so_star*1e3:.2e} micro-eV")
print(f"split-off shift of light doublet at thermal k = {so_thermal:.2f} meV")
print(f"cubic/linear ratio at k* = {cubic*k_star**2/C:.2e} (no unit)")
print(f"cubic/linear ratio at thermal k = {cubic*k_thermal**2/C:.2f} (no unit)")
print(f"Fermi k, heavy holes only, [001] mass, T = 0: {k_fermi:.4f} nm^-1")
print(f"Fermi energy for the same case = {E_fermi:.3f} meV")
print(f"field with energy drop C k* over 1/k* = {field_mix:.4f} V/cm")
print("finished without a failed check")
```

It prints:

```
allowed linear terms, Td with spin: 1 (count)
allowed linear terms, inversion added: 0 (count)
allowed linear terms, Td without spin: 0 (count)
microscopic model: R = 0.5 eV nm, D = 0.01 eV, E_e = 3.0 eV
  split-off energy in that model = 0.34 eV
  slope by diagonalization = 1.1111 meV nm
  slope by leading-order formula = 1.1111 meV nm
input C = 0.3 meV nm
input gamma1, gamma2, gamma3 = 7.0, 2.0, 2.9 (no unit)
input split-off energy = 340 meV
input |b| = 2.0 eV
input cubic coefficient = 1.0 meV nm^3
input mobility = 400 cm2/Vs
input temperature = 300 K
input hole density = 1e+16 cm^-3
slopes along [001] = -0.3000, -0.3000, 0.3000, 0.3000 meV nm
slopes along [110] = -0.4098, -0.1098, 0.1098, 0.4098 meV nm
slopes along [111] = -0.4243, 0.0000, 0.0000, 0.4243 meV nm
hbar^2/2m0 = 38.100 meV nm^2
A = 266.70 meV nm^2
B = 152.40 meV nm^2
A/B = 1.750 (no unit)
crossover k* = 1.9685e-03 nm^-1
length 1/k* = 508 nm
energy C k* = 0.5906 micro-eV
k = 0.1 k*: doublets at 0.04902 and -0.06968 micro-eV
k = 1 k*: doublets at -0.19830 and -1.86864 micro-eV
k = 10 k*: doublets at -43.99700 and -162.69688 micro-eV
upper maximum on [001]: k = 6.5072e-04 nm^-1
upper maximum on [001]: k/k* = 0.3306 (no unit)
upper maximum on [001]: height = 0.0927 micro-eV
thermal energy kT = 25.85 meV
temperature with kT = C k*: 6.85 mK
thermal heavy-hole k on a cubic axis = 0.4756 nm^-1
four-band shift by linear term alone at that k on the axis = 0.2953 micro-eV
heavy mass [001] = 0.333 m0
heavy mass [111] = 0.833 m0
scattering time, cubic-axis mass = 75.8 fs
lifetime broadening hbar/tau, cubic-axis mass = 8.68 meV
strain difference giving edge splitting 2 C k* = 2.95e-07 (no unit)
edge splitting at strain difference 1e-5 = 40.0 micro-eV
split-off shift of light doublet at k*, without linear term = 2.05e-06 micro-eV
split-off shift of light doublet at thermal k = 7.59 meV
cubic/linear ratio at k* = 1.29e-05 (no unit)
cubic/linear ratio at thermal k = 0.75 (no unit)
Fermi k, heavy holes only, [001] mass, T = 0: 0.0667 nm^-1
Fermi energy for the same case = 0.508 meV
field with energy drop C k* over 1/k* = 0.0116 V/cm
finished without a failed check
```
